The first Joyce-Dixon correction to the Fermi level

**What the Boltzmann formula gets wrong**

Take an n-type layer with 5.00×10¹⁷ electrons per cm³ at 300 K, in a band of effective mass 0.067 mₑ. The Boltzmann formula places the Fermi level 3.6 meV above the band edge. Filling the same parabolic band with Fermi-Dirac statistics places it at 13.9 meV. The missing 10.3 meV is 0.4 of the thermal energy. The classical ratio of diffusion coefficient to mobility, kT/e, is also too small, by 28% of the Fermi-Dirac value.

Both faults come from counting electrons as if they never competed for a state. The leading repair is one term, linear in the density. I derive it first for one spherical valley, and then for ellipsoidal, split and two-dimensional valleys.

**One spherical valley, very dilute**

Let energy be measured from the band edge E_c, with E = ħ²k²/(2m). The electrons do not interact and are in equilibrium at temperature T. E_F denotes the chemical potential at that temperature. Define

η = (E_F − E_c)/kT,  z = e^η,  x = E/kT.

The occupation of a state is

f = 1/(1 + e^(x−η)) = z e^(−x)/(1 + z e^(−x)).

If z ≪ 1, the denominator is close to one and f ≈ z e^(−x). In a large crystal there are d³k/(2π)³ orbital states per unit volume, each with two spin states, so

n ≈ 2z ∫ d³k/(2π)³ exp[−ħ²k²/(2mkT)].

The integral is a product of three equal Gaussian integrals. Each gives (2πmkT/ħ²)^(1/2), hence

n ≈ 2z (2πmkT/ħ²)^(3/2)/(2π)³ = N_c z,

N_c = 2[mkT/(2πħ²)]^(3/2).

With u = n/N_c, the dilute result is u = z, or η = ln u.

The size of u has a direct meaning. The thermal wavelength λ = h/√(2πmkT) satisfies λ² = 2πħ²/(mkT), so N_c = 2/λ³ and

u = nλ³/2.

Thus u is the number of electrons of one spin in a volume λ³. The dilute formula needs this number to be small.

**Keeping the exclusion principle to first order**

For z < 1, the quantity z e^(−x) is below one at every x ≥ 0, and the denominator of f can be expanded as a geometric series:

f = z e^(−x) − z² e^(−2x) + z³ e^(−3x) − …

The term of order j contains e^(−jx), which is a Boltzmann factor at temperature T/j. Its k-space integral is the previous one with T replaced by T/j, and is therefore smaller by j^(−3/2). The integrals of the absolute values add up to N_c Σ zʲ/j^(3/2), which is finite, so the series may be integrated term by term:

u = z − z²/2^(3/2) + z³/3^(3/2) − …

Since 2^(3/2) = √8, the first two terms are

u = z − z²/√8 + O(z³).

The root of eight is now traced. The power 3/2 comes from three directions of k, each contributing a factor 1/√2 when the exponent doubles. The minus sign is Pauli blocking: at a given Fermi level, fewer electrons fit than the Boltzmann formula counts.

To find z at given u, move the quadratic term to the other side:

z = u + z²/√8 + O(z³).

On the right, z may be replaced by u, because z² and u² differ only at third order. Hence

z = u + u²/√8 + O(u³) = u[1 + u/√8 + O(u²)].

Take the logarithm and use ln(1 + y) = y + O(y²):

η = ln u + u/√8 + O(u²).

In energy units,

E_F − E_c = kT[ln(n/N_c) + n/(√8 N_c)] + …

The second term in the bracket is the first Joyce-Dixon correction. It vanishes as n → 0, which returns the dilute case. Its sign also agrees with a statement that needs no expansion. Because f < z e^(−x) for every z, we have u < z, so η > ln u at every density.

At fixed n, N_c grows as T^(3/2), so the correction as an energy varies as T^(−1/2). Warming the band at fixed density makes it more classical.

**The next term, as a measure of the error**

Write a = 1/√8 and c = 1/3^(3/2), and seek

z = u + A u² + B u³ + …

The powers needed are

z² = u² + 2A u³ + …,  z³ = u³ + …

Insert them into u = z − a z² + c z³:

u = u + (A − a)u² + (B − 2aA + c)u³ + …

Both brackets must vanish. This gives A = a and

B = 2a² − c = 1/4 − 1/3^(3/2) = 0.05755.

Such an inverse series exists for small u because u(z) is analytic at z = 0 with slope one there. For the logarithm, ln(1 + y) = y − y²/2 + … with y = Au + Bu² gives

ln(z/u) = A u + (B − A²/2)u² + …

Here A²/2 = 1/16 and 1/3^(3/2) = √3/9, so

η = ln u + u/√8 + (3/16 − √3/9)u² + O(u³).

The last coefficient is −0.00495. It is about seventy times smaller than 1/√8 = 0.3536, because 3/16 and √3/9 nearly cancel. I know of no physical principle behind the cancellation; it is a property of these numbers. The next coefficients are smaller still, 1.48×10⁻⁴ for u³ and −4.4×10⁻⁶ for u⁴. Together these small coefficients keep the linear correction useful at densities where u is no longer small.

**Where the expansion stops being a proof**

The density series in z converges for z ≤ 1 and diverges for z > 1, where its terms grow. At the border η = 0 the sum is

u = 1 − 1/2^(3/2) + 1/3^(3/2) − …

This is the sum with all signs positive, ζ(3/2), minus twice its even terms. The even terms sum to ζ(3/2)/2^(3/2), so

u = (1 − 1/√2) ζ(3/2) = 0.765.

Above this density the Fermi level lies inside the band. This limit belongs to the series in z and not to the inverted series in u, which, summed to 45 terms, still matches the exact level to six decimals at u = 12. The term-by-term argument above does not show that, so the formula is compared here with the full integral. To write that integral, use d³k = 4πk² dk and k = (2mkT/ħ²)^(1/2) x^(1/2), so that

k² dk = ½(2mkT/ħ²)^(3/2) √x dx,

n = [1/(2π²)](2mkT/ħ²)^(3/2) ∫₀^∞ √x f dx.

In the same variables N_c = (2mkT/ħ²)^(3/2)/(4π^(3/2)). Dividing gives

u = (2/√π) ∫₀^∞ √x dx/(1 + e^(x−η)).

The right side increases steadily with η, so each density has one Fermi level. Evaluating the integral by Gauss-Legendre quadrature and solving for η by bracketed root finding gives the second column below.

| u | η from integral | ln u | ln u + u/√8 |
|---|---|---|---|
| 0.1 | −2.267 | −2.303 | −2.267 |
| 0.5 | −0.518 | −0.693 | −0.516 |
| 1 | 0.349 | 0.000 | 0.354 |
| 2 | 1.382 | 0.693 | 1.400 |
| 4 | 2.730 | 1.386 | 2.801 |
| 8 | 4.652 | 2.079 | 4.908 |

At u = 1 the Boltzmann level is too low by 0.35 kT, while the corrected level is too high by 0.005 kT. That remainder is what the next coefficient predicts. At u = 4 the quadratic term alone predicts an excess of 0.079, against 0.071 in the table, so higher terms have begun to matter. The excess reaches 0.05 kT at u = 3.33.

The opposite limit shows why the formula must fail eventually. For η ≫ 1 the occupation is nearly one up to x = η and nearly zero above, so

u ≈ (2/√π)(2/3)η^(3/2),  η ≈ (3√π u/4)^(2/3).

The true level grows as u^(2/3), whereas the correction grows as u. A strongly degenerate band therefore needs the integral or the degenerate expansion.

**Ellipsoidal and equivalent valleys**

Now let one valley have three principal masses:

E = (ħ²/2)(k₁²/m₁ + k₂²/m₂ + k₃²/m₃),

with k measured from the valley minimum. Choose m_d = (m₁m₂m₃)^(1/3) and set kᵢ = (mᵢ/m_d)^(1/2) pᵢ. The energy becomes ħ²p²/(2m_d), and the volume element is

d³k = (m₁m₂m₃/m_d³)^(1/2) d³p = d³p.

The ellipsoid therefore holds as many states below a given energy as a spherical valley of mass m_d. With g equivalent valleys, the density is multiplied by g at the same E_F:

N_c = 2g[m_d kT/(2πħ²)]^(3/2).

The relation between u and η is unchanged. Equal masses and g = 1 return the spherical case. At fixed n, T and m_d, the correction falls as 1/g, because the electrons spread over more states and block one another less. Here m_d belongs to one valley; the factor g must not be included in it a second time.

**Valleys split in energy**

Strain can make valleys inequivalent by shifting their minima by different amounts. Let valley i have effective density Nᵢ and its minimum at Δᵢ above the lowest edge, from which η is now measured. Its own z is zwᵢ, with wᵢ = e^(−Δᵢ/kT). Adding the densities to second order gives

n = Mz − Qz²/√8 + …,

M = Σ Nᵢwᵢ,  Q = Σ Nᵢwᵢ².

Solve as before. The lowest order is z = n/M, and inserting it into the quadratic term gives

z = n/M + Qn²/(√8 M³) + …

η = ln(n/M) + Qn/(√8 M²) + …

If all Δᵢ vanish, then Q = M = ΣNᵢ and the equivalent-valley result returns. If all valleys but the first are far above it, Q/M² → 1/N₁ and only that valley counts.

Two valleys with equal N show the change between these limits. At fixed n and T, a large splitting raises the correction from n/(2√8 N) to n/(√8 N). Putting the total M into the simple formula in place of N_c is correct for the logarithm, but not in general for the correction.

**A thin channel: two dimensions**

If a channel is so thin that one subband is occupied, electrons move freely in two directions. The Gaussian integral then has two factors, and the term of order j is reduced by 1/j. With g valleys of isotropic in-plane mass m and N₂ = g m kT/(πħ²), the sheet density n₂ obeys

n₂/N₂ = z − z²/2 + z³/3 − … = ln(1 + z).

Writing v = n₂/N₂, this inverts in closed form:

η = ln(e^v − 1) = ln v + v/2 + O(v²),

where η is measured from the subband edge. The first correction is now v/2. The same counting in d dimensions gives the coefficient 2^(−d/2), which is 1/2 for d = 2 and 1/√8 for d = 3. The factor 1/√8 therefore belongs to a channel thick enough to be treated as bulk.

**What the correction does to diffusion**

Let the density vary slowly along x at uniform temperature and composition. With electric field 𝓔, the electron particle flux is

Γ = −D dn/dx − μn𝓔.

Electrons drift against the field, hence the second minus sign. For non-interacting electrons the band edge follows the electrostatic potential energy alone, so dE_c/dx = e𝓔. In equilibrium Γ = 0 and E_F is constant. Therefore

d(E_F − E_c)/dx = −e𝓔.

Since E_F − E_c depends on x through n, the left side is [d(E_F − E_c)/dn] dn/dx. Solve for 𝓔 and insert it into Γ = 0:

D/μ = (n/e) d(E_F − E_c)/dn = (kT/e) u dη/du.

Differentiating the corrected formula gives

D/μ = (kT/e)[1 + u/√8 + O(u²)].

As u → 0 this is the classical Einstein relation. At finite density, adding electrons raises the Fermi level faster than the logarithm does, which strengthens diffusion relative to drift.

**Numbers for a doped layer**

The opening layer has one spherical valley, m = 0.067 mₑ and T = 300 K. Then kT = 25.85 meV and N_c = 4.352×10¹⁷ cm⁻³, so

u = 5.00/4.352 = 1.149.

The two terms are

kT ln u = 25.85 × 0.1388 = 3.59 meV,

kT u/√8 = 25.85 × 1.149 × 0.3536 = 10.50 meV.

Their sum is 14.09 meV, or 0.01409 eV. Numerical inversion of the integral gives 13.93 meV. The formula is too high by 0.16 meV, which is 1.2% of the level and 0.6% of kT. The quadratic term would contribute −0.17 meV and so accounts for nearly all of the difference. The correction is larger than the logarithm here because u is close to one, where ln u passes through zero.

For diffusion, the formula gives eD/(μkT) = 1 + 0.406 = 1.406. A central difference of the numerically inverted η gives 1.394. The error is 0.9% of the latter value.

**How far a real layer departs from the model**

These parameters are rough values for a doped GaAs channel. The level is sensitive to the mass: with 0.063 mₑ, a value often quoted for 300 K, the inverted integral gives 17.3 meV instead of 13.9 meV. The assumed thickness of 200 nm is far above that of a quantum-well channel. Between hard walls this far apart, the lowest level π²ħ²/(2mL²) is 0.14 meV, so many subbands are occupied. The walls still remove states. Summing the subbands gives 3.6% fewer electrons at the bulk Fermi level, which for a flat band edge would raise E_F by 1.3 meV at fixed mean density. In a doped layer the edge is not flat. The charge missing at each wall is screened over a few screening lengths (7 nm, see below), and a self-consistent Schrödinger-Poisson solution gives an electron density equal to the donor density and the bulk value of 13.9 meV at the centre. A surface barrier of roughly 0.7 V would, however, deplete √(2εV/(en)) = 45 nm when all donors are ionized and the relative permittivity is 12.9. The result applies to the neutral interior. The parabolic band is a further approximation. With E(1 + αE) = ħ²k²/(2m) and a rough α of 0.6 per eV, the numerically inverted level falls by 2.4 meV, from 13.9 to 11.5 meV. This is about fifteen times the error of the linear correction, so adding the quadratic Joyce-Dixon term would hardly improve the description of this layer. The shift is itself uncertain: a Kane dispersion with common GaAs parameters has α between 0.74 and 0.78 per eV and lowers the level by 3.0 to 3.3 meV.

The L valleys matter little in equilibrium. With a rough offset of 0.29 eV and a total density-of-states mass of 0.56 mₑ, they hold 5×10⁻⁴ as many electrons as the lowest valley.

Interactions are not small. Linear screening, with κ² = (e²/ε) dn/dE_F, gives a length 1/κ of 7.2 nm and an edge shift −e²κ/(8πε) of about −8 meV; wavevector-dependent static (Lindhard) screening reduces this to about −6 meV. Unscreened exchange at k = 0, −[e²/(2π²ε)]∫₀^∞ f dk, is about −11 meV. These are two estimates of scale and should not be added: the first treats the screening cloud classically, and the second omits screening. A rigid shift moves E_c and E_F together at fixed density and leaves their difference unchanged. It does matter when the Fermi level is compared with another material. It also matters for diffusion, because the shift depends on n and adds n/e times its density derivative to D/μ. The shift that counts here is that of the chemical potential. Unscreened first-order exchange lowers it by 5.5 meV, half the shift at k = 0, and changes eD/(μkT) by −0.16, against a correction of 0.39. The screening part is smaller and of opposite sign. The edge shift, which is not the shift of the chemical potential, would give −0.11, but the classical screening free energy density −kTκ³/(12π) gives +0.03, and the finite-temperature ring (RPA) sum for the electron gas lowers the chemical potential by 3.3 meV and gives +0.02. The value 1.394 belongs to non-interacting electrons in a parabolic band of mass 0.067 mₑ; the nonparabolic band above gives 1.355, and a parabolic mass of 0.063 mₑ gives 1.431. A shift that depends on k also changes the difference: first-order exchange raises E_F − E_c by 5.5 meV unscreened and by 1.9 meV when screened with the κ above.

Random donors broaden the edge. For uncorrelated donors with screened potentials, the variance of the potential energy is 2πn[e²/(4πε)]²/κ, which gives an rms value of 17 meV. Averaging the local density over a Gaussian distribution of this width lowers the Fermi level, relative to the mean edge, by 2.8 meV. With n/κ³ = 0.18 the true distribution is strongly skewed, and sampling randomly placed donors gives 2.5 to 2.7 meV. The thermal wavelength is 17 nm, longer than the screening length, so electrons cannot follow the potential point by point. I therefore expect this classical shift to be an overestimate.

Donor binding can be judged from the Bohr radius 4πεħ²/(me²) = 10.2 nm. The product of n^(1/3) and this radius is 0.81, above the rough value 0.25 at which donor electrons cease to be bound, but that value refers to low temperature. At 300 K the product of κ and the Bohr radius is 1.42, against 1.19 below which a screened Coulomb potential binds. A single linearly screened donor has no bound state, with constant or with Lindhard screening, although a potential 17 to 19% stronger would have one. Full ionization is a fair assumption, with a modest margin.

Warming by 50 K shifts the level by more than the nonparabolic or disorder estimate. At 350 K and the same density and mass, the inverted integral gives 6.8 meV instead of 13.9 meV; in a Kane band whose gap and mass fall with temperature the drop is 6.5 meV instead of 7.1 meV. A field also heats the carriers. Balancing the power eμF² per electron against the loss of energy (3/2)kΔT in a time τ gives

ΔT = 2eμF²τ/(3k).

For F = 0.001 MV/cm, and rough values μ = 3000 cm²/Vs and τ = 1 ps, this is 23 K. The time τ is the uncertain input: a power balance with polar optical phonons kept at the lattice temperature corresponds to 0.4 ps and 9 K without screening, and to 0.7 ps and 16 K with the static screening above. The classical heat capacity used here is itself approximate at u near one. Under such a field the equilibrium result can be carried over only if the electrons still follow a Fermi function, with their own temperature in place of that of the lattice.
